# Counting fcc superlattices: Hermite normal forms and their symmetry classes

## Problem

An fcc parent lattice \(L\) with cubic edge \(a\) has the primitive vectors

\[
\mathbf a_1=\tfrac a2(0,1,1),\qquad \mathbf a_2=\tfrac a2(1,0,1),\qquad \mathbf a_3=\tfrac a2(1,1,0),
\]

which are the columns of a matrix \(A\). A superlattice \(M\) of index \(n\) is a sublattice whose primitive cell holds \(n\) parent sites. Its basis is \(AH\), with \(H\) an integer matrix and \(|\det H|=n\). Such cells are the starting point when ordered alloy structures are enumerated to fit a cluster expansion or an interatomic potential.

For \(n=1,\dots,6\), how many superlattices are there, and how many remain when those related by a point operation of the parent lattice are counted once?

## A tempting solution

Each superlattice has one matrix \(H\) in Hermite normal form (shown below). For \(n=2\) there are seven. Each selects the sites \(n_1\mathbf a_1+n_2\mathbf a_2+n_3\mathbf a_3\) for which \(w_1n_1+w_2n_2+w_3n_3\) is even, where \(w\) is one of the seven nonzero triples of zeros and ones.

The cubic operations \(R\) are signed permutation matrices, so let them act on the columns of \(H\). Signs do not matter modulo 2, and permutations preserve the number of ones in \(w\). The seven superlattices then split into classes of 3, 3 and 1, which makes three classes.

## The fault

Compare \(w=(1,1,1)\) with \(w=(0,0,1)\), which this argument puts in different classes. For a site at \(a(x,y,z)\), the primitive vectors give

\[
x+y+z=n_1+n_2+n_3,\qquad x+y-z=n_3 .
\]

The first superlattice keeps every second plane normal to \([111]\), and the second every second plane normal to \([11\bar1]\). The reflection \(z\to-z\) maps one to the other, so they are equivalent.

The error is one of basis. \(R\) acts on Cartesian components, while the columns of \(H\) are components along \(\mathbf a_1,\mathbf a_2,\mathbf a_3\). Since \(RAH=A(A^{-1}RA)H\), the matrix that acts on \(H\) is

\[
G=A^{-1}RA .
\]

For a simple cubic parent \(A\) is a multiple of the identity and \(G=R\). For fcc \(A=\tfrac a2(J-I)\), with \(J\) the matrix of ones, so \(G=R\) exactly when \(R\) commutes with \(J\). This holds for the twelve permutations with a common sign. For the other 36 operations, which have mixed signs like the reflection \(z\to-z\), the two differ.

## Correct solution

### Counting the superlattices

Two bases \(AH\) and \(AH'\) span the same lattice exactly when each is an integer combination of the other, that is, when \(H'=HU\) with \(U\) an integer matrix and \(\det U=\pm1\). Integer column operations therefore leave the superlattice unchanged.

Euclid's algorithm on the first row brings it to \((p,0,0)\). Applied to the last two columns, it brings the second row to \((q,r,0)\). Sign changes make the diagonal positive. Adding multiples of column 2 to column 1, and then of column 3 to columns 1 and 2, gives

\[
H=\begin{pmatrix}p&0&0\\ q&r&0\\ s&t&u\end{pmatrix},\qquad pru=n,\quad 0\le q<r,\quad 0\le s,t<u .
\]

This form is unique. If \(H'=HU\) and both have this form, \(U=H^{-1}H'\) is lower triangular with positive integer diagonal entries of product 1, so they all equal 1 and the diagonals of \(H\) and \(H'\) agree. Then \(q'=q+rU_{21}\) with both \(q,q'\) in \([0,r)\) forces \(U_{21}=0\). Likewise \(t'=t+uU_{32}\) forces \(U_{32}=0\), and \(s'=s+uU_{31}\) forces \(U_{31}=0\).

There are \(r\) choices of \(q\) and \(u^2\) of \((s,t)\), so

\[
N(n)=\sum_{pru=n} r\,u^2 .
\]

For prime \(n\) the factor \(n\) sits in \(p\), \(r\) or \(u\), and \(N=1+n+n^2\). The other cases are

\[
\begin{aligned}
N(1)&=1,\\
N(4)&=1+4+16+2+4+8=35,\\
N(6)&=1+6+36+3+2+9+4+18+12=91 .
\end{aligned}
\]

In \(N(4)\) the last three terms come from \((p,r,u)=(2,2,1),(2,1,2),(1,2,2)\). In \(N(6)\) the last six come from \((2,3,1),(3,2,1),(2,1,3),(3,1,2),(1,2,3),(1,3,2)\). Hence \(N=1,7,13,35,31,91\).

### The symmetry condition

In units of \(a/2\), \(L\) consists of the integer triples with even sum. All \(3!\cdot2^3=48\) signed permutations preserve it. There are no other point operations: the lattice vectors of length \(a\) are the six vectors \((\pm2,0,0)\) and their permutations, and an orthogonal operation that preserves \(L\) must permute these six.

\(R\) maps superlattice 1 to superlattice 2 when \(GH_1=H_2U\) with \(U\) unimodular. Since \(|\det G|=1\) and the two indices are equal, \(|\det U|=1\) holds automatically. The condition is that

\[
U=H_2^{-1}GH_1\quad\text{is an integer matrix.}
\]

As an example, take the quarter turn \((x,y,z)\to(-y,x,z)\). It sends \(\mathbf a_1\to\mathbf a_1-\mathbf a_3\), \(\mathbf a_2\to\mathbf a_1\), \(\mathbf a_3\to\mathbf a_1-\mathbf a_2\), so

\[
G=\begin{pmatrix}1&1&1\\0&0&-1\\-1&0&0\end{pmatrix}.
\]

With

\[
H_1=\begin{pmatrix}1&0&0\\0&1&0\\0&1&2\end{pmatrix},\quad
H_2=\begin{pmatrix}1&0&0\\0&1&0\\1&0&2\end{pmatrix},\quad
GH_1=\begin{pmatrix}1&2&2\\0&-1&-2\\-1&0&0\end{pmatrix},
\]

the first two rows of \(U\) equal those of \(GH_1\). The third is \(\tfrac12[(-1,0,0)-(1,2,2)]=(-1,-1,-1)\). All entries are integers, and the two superlattices are equivalent.

### Wave vectors make the classes visible

Measure \(\mathbf x\) in units of \(a\) and \(\mathbf k\) in units of \(2\pi/a\). Suppose the quotient group \(L/M\) is cyclic of order \(n\). Mapping it one-to-one onto the \(n\)th roots of unity defines a \(\mathbf k\) with

\[
M=\{\mathbf x\in L:\ e^{2\pi i\,\mathbf k\cdot\mathbf x}=1\}.
\]

Another such map differs by a power coprime to \(n\), so \(M\) fixes the cyclic group generated by \(\mathbf k\). Conversely, a \(\mathbf k\) of order \(n\) modulo the reciprocal lattice takes all \(n\)th roots of unity as phases and defines an \(M\) of index \(n\).

Write \(\mathbf k=\mathbf h/n\). The phases on the primitive vectors require \(h_2+h_3\), \(h_1+h_3\) and \(h_1+h_2\) to be even integers, so \(\mathbf h\) is an integer triple of equal parity. Let \(D\) be the set of all such triples. It is the reciprocal lattice, and \(\mathbf h\) matters modulo \(nD\). Because \(R\mathbf k\cdot R\mathbf x=\mathbf k\cdot\mathbf x\), the operations act on \(\mathbf h\) as signed permutations. In this Cartesian description the simple action is the right one.

**\(n=1\).** \(M=L\), one class.

**\(n=2\).** The seven nonzero wave vectors are three X points, such as \((1,0,0)\), and four L points, such as \((\tfrac12,\tfrac12,\tfrac12)\); opposite L points coincide modulo \(D\). Signed permutations connect the points within each set but cannot mix the two: \(7=3+4\), two classes.

**\(n=3\) and \(n=5\).** If \(\mathbf h\) is odd, adding \(n(1,1,1)\) makes it even, so \(\mathbf h=2\mathbf g\) with \(\mathbf g\) any integer triple modulo \(n\). Nonzero multiples of \(\mathbf g\) generate the same group.

- For \(n=3\) the entries are \(0,\pm1\), and \(\pm\mathbf g\) are identified. One, two or three nonzero entries give \(6/2\), \(12/2\) and \(8/2\) superlattices: \(13=3+6+4\), three classes.
- For \(n=5\) the entries are \(0,\pm1,\pm2\), and four multiples are identified. Multiplication by 2 exchanges the magnitudes 1 and 2. The types \((1,0,0)\), \((1,1,0)\), \((1,2,0)\), \((1,1,1)\), \((1,1,2)\) contain \(12/4\), \(24/4\), \(24/4\), \(16/4\) and \(48/4\) superlattices: \(31=3+6+6+4+12\), five classes.

The tempting method also lets signed permutations act on triples modulo \(n\), so for \(n=3\) and 5 it gives the correct numbers. Agreement there does not validate it.

**\(n=4\), cyclic quotient.** Of the 64 triples modulo \(4D\), 8 have order 1 or 2. The other 56 form pairs \(\pm\mathbf h\), giving 28 superlattices.

- *Odd \(\mathbf h\).* Entries are \(\pm1,\pm3\) modulo 8, and \(\mathbf h\) is equivalent to \(\mathbf h+(4,4,4)\), which exchanges the magnitudes 1 and 3. With the overall sign, four triples describe one superlattice. Equal magnitudes give \(16/4=4\), unequal ones \(48/4=12\).
- *Even \(\mathbf h=2\mathbf g\).* Now \(\mathbf g\) is taken modulo 4, is equivalent to \(\mathbf g+(2,2,2)\), and must have mixed parity to be of order four. Again four triples describe one superlattice. The types \((1,0,0)\), \((1,0,2)\) and \((1,1,0)\) give \(12/4=3\), \(12/4=3\) and \(24/4=6\).

These are five classes, with \(28=4+12+3+3+6\).

**\(n=4\), non-cyclic quotient.** Here twice any lattice vector lies in \(M\), so \(M\) consists of \(2L\) and one of the seven other classes of \(L\) modulo \(2L\). The twelve nearest-neighbour vectors form six of these classes, since \(\mathbf v\) and \(-\mathbf v\) differ by \(2\mathbf v\). The seventh contains \(a(1,0,0)\), \(a(0,1,0)\) and \(a(0,0,1)\), and its \(M\) is the simple cubic lattice of edge \(a\). Thus \(7=6+1\), two more classes and seven in all.

**\(n=6\).** An abelian group of order 6 is cyclic, with one subgroup of order 2 and one of order 3. So \(M\) lies in exactly one superlattice \(M_2\) of index 2 and one \(M_3\) of index 3. Conversely, \(M_2\cap M_3\) has an index divisible by 2 and 3 and at most 6. This gives \(7\cdot13=91\) pairs. To count their classes, fix \(M_2\) and use the operations that preserve it on the 13 triples \(\mathbf g\) of index 3.

- *X point along \(z\).* The \(z\) axis is preserved. The triples split into \((0,0,1)\); \((1,0,0)\) type in the plane; \((1,\pm1,0)\); the four \((1,1,0)\) types with a \(z\) component; and the four \((1,1,1)\) types. The sizes 1, 2, 2, 4, 4, times three X points, are 3, 6, 6, 12, 12.
- *L point along \([111]\).* Permutations with a common sign remain. Representatives are \((1,0,0)\), \((1,1,0)\), \((1,-1,0)\), \((1,1,1)\), \((1,1,-1)\), with sizes 3, 3, 3, 1, 3. Times four L points, these are 12, 12, 12, 4, 12.

The totals are \(39+52=91\), in \(5+5=10\) classes.

### Result and a check

\[
\begin{array}{c|cccccc}
n&1&2&3&4&5&6\\ \hline
\text{superlattices}&1&7&13&35&31&91\\
\text{classes}&1&2&3&7&5&10
\end{array}
\]

Burnside's lemma gives a check. A class of size \(m\) has members that are each preserved by \(48/m\) operations, so it contributes 48 to the sum, over all operations, of the number of superlattices preserved. For \(n=4\) the program finds 35 preserved by the identity, 3 by a fourfold rotation, 11 by either kind of twofold rotation and 2 by a threefold rotation. Inversion preserves every superlattice, because \(M\) contains \(-\mathbf x\) with \(\mathbf x\), and therefore doubles each number of operations:

\[
\frac{2\cdot35+12\cdot3+6\cdot11+16\cdot2+12\cdot11}{48}=\frac{336}{48}=7 .
\]

The numerical check also compares the real-space integrality condition with every class size derived above.

These numbers count cells, not alloys. A superlattice of index \(n\) admits \(2^n\) binary decorations of its cell. For \(n>1\) some of these have a smaller period: only the two pure ones when \(n\) is prime, and mixed ones as well for \(n=4\) and 6. The reduction also assumes the full cubic symmetry of the parent: under a tetragonal strain along \(z\), for instance, the X point on \(z\) is no longer equivalent to the other two, and the class of three at \(n=2\) splits.

## Computed values

```
nearest neighbours: 12  point operations: 48
operations per class, with inversion partners: identity 2, C4 12, C2 cube axis 6, C3 16, C2 diagonal 12
n=1: HNFs 1, classes 1; fixed by one operation: identity 1, C4 1, C2 cube axis 1, C3 1, C2 diagonal 1; sum over 48: 48
n=2: HNFs 7, classes 2; fixed by one operation: identity 7, C4 1, C2 cube axis 3, C3 1, C2 diagonal 3; sum over 48: 96
n=3: HNFs 13, classes 3; fixed by one operation: identity 13, C4 1, C2 cube axis 5, C3 1, C2 diagonal 5; sum over 48: 144
n=4: HNFs 35, classes 7; fixed by one operation: identity 35, C4 3, C2 cube axis 11, C3 2, C2 diagonal 11; sum over 48: 336
n=5: HNFs 31, classes 5; fixed by one operation: identity 31, C4 3, C2 cube axis 7, C3 1, C2 diagonal 7; sum over 48: 240
n=6: HNFs 91, classes 10; fixed by one operation: identity 91, C4 1, C2 cube axis 15, C3 1, C2 diagonal 15; sum over 48: 480
index 4: cyclic quotients 28  non-cyclic 7
index 6: distinct intersections of index 2 with index 3: 91
Determinant 2, all forms (k in units of 2 pi/a):
  H=[[1,0,0],[0,1,0],[0,0,2]] k=[0.5,0.5,-0.5] type L
  H=[[1,0,0],[0,1,0],[0,1,2]] k=[1.0,0.0,0.0] type X
  H=[[1,0,0],[0,1,0],[1,0,2]] k=[0.0,1.0,0.0] type X
  H=[[1,0,0],[0,1,0],[1,1,2]] k=[0.5,0.5,0.5] type L
  H=[[1,0,0],[0,2,0],[0,0,1]] k=[0.5,-0.5,0.5] type L
  H=[[1,0,0],[1,2,0],[0,0,1]] k=[0.0,0.0,1.0] type X
  H=[[2,0,0],[0,1,0],[0,0,1]] k=[-0.5,0.5,0.5] type L
Quarter turn about z: R = [[0,-1,0],[1,0,0],[0,0,1]]  G = [[1,1,1],[0,0,-1],[-1,0,0]]
  H1 = [[1,0,0],[0,1,0],[0,1,2]]  H2 = [[1,0,0],[0,1,0],[1,0,2]]
  G H1 = [[1,2,2],[0,-1,-2],[-1,0,0]]  U = [[1,2,2],[0,-1,-2],[-1,-1,-1]]  det U = 1
Classes: orbit size, one HNF (by rows), generators k in 2 pi/a:
n=1 size  1 H=[[1,0,0],[0,1,0],[0,0,1]] k: (0,0,0)/1
n=2 size  3 H=[[1,0,0],[0,1,0],[0,1,2]] k: (2,0,0)/2
n=2 size  4 H=[[1,0,0],[0,1,0],[1,1,2]] k: (1,1,1)/2
n=3 size  3 H=[[1,0,0],[0,1,0],[0,2,3]] k: (2,0,0)/3
n=3 size  6 H=[[1,0,0],[0,1,0],[1,1,3]] k: (2,2,0)/3
n=3 size  4 H=[[1,0,0],[0,1,0],[2,2,3]] k: (2,2,2)/3
n=4 size  3 H=[[1,0,0],[0,1,0],[0,3,4]] k: (2,0,0)/4
n=4 size  3 H=[[1,0,0],[0,1,0],[2,1,4]] k: (2,0,4)/4
n=4 size  6 H=[[1,0,0],[1,2,0],[1,1,2]] k: (2,2,0)/4
n=4 size  4 H=[[1,0,0],[0,1,0],[3,3,4]] k: (1,1,1)/4
n=4 size 12 H=[[1,0,0],[0,1,0],[2,2,4]] k: (1,1,3)/4
n=4 size  1 H=[[1,0,0],[1,2,0],[1,0,2]] k: (4,0,0)/4 and (0,4,0)/4
n=4 size  6 H=[[2,0,0],[0,2,0],[0,0,1]] k: (0,0,4)/4 and (2,-2,2)/4
n=5 size  3 H=[[1,0,0],[0,1,0],[0,4,5]] k: (2,0,0)/5
n=5 size  6 H=[[1,0,0],[0,1,0],[2,2,5]] k: (2,2,0)/5
n=5 size  6 H=[[1,0,0],[0,1,0],[1,3,5]] k: (2,4,0)/5
n=5 size  4 H=[[1,0,0],[0,1,0],[4,4,5]] k: (2,2,2)/5
n=5 size 12 H=[[1,0,0],[0,1,0],[1,1,5]] k: (2,2,4)/5
n=6 size  3 H=[[1,0,0],[5,6,0],[0,0,1]] k: (0,0,6)/6 and (0,0,4)/6
n=6 size  6 H=[[1,0,0],[1,2,0],[2,1,3]] k: (0,0,6)/6 and (4,0,0)/6
n=6 size  6 H=[[1,0,0],[1,2,0],[2,2,3]] k: (0,0,6)/6 and (4,4,0)/6
n=6 size 12 H=[[1,0,0],[1,2,0],[0,2,3]] k: (0,0,6)/6 and (4,0,4)/6
n=6 size 12 H=[[1,0,0],[1,2,0],[1,1,3]] k: (0,0,6)/6 and (4,4,4)/6
n=6 size 12 H=[[1,0,0],[0,1,0],[3,5,6]] k: (3,3,3)/6 and (4,0,0)/6
n=6 size 12 H=[[1,0,0],[0,1,0],[1,1,6]] k: (3,3,3)/6 and (4,4,0)/6
n=6 size 12 H=[[1,0,0],[1,3,0],[0,1,2]] k: (3,3,3)/6 and (4,-4,0)/6
n=6 size  4 H=[[1,0,0],[0,1,0],[5,5,6]] k: (3,3,3)/6 and (4,4,4)/6
n=6 size 12 H=[[1,0,0],[0,1,0],[3,3,6]] k: (3,3,3)/6 and (4,4,-4)/6
```
